# Bisection on Tabulated Free Energies: Continuous Etching or Solid Fluoride on HfO2: a program that tests the result

```python
"""
Result under test: HfO2 in HF can etch continuously to HfF4 vapour only above
max(T_gas, T_sub); solid HfF4 is stable below min(T_solid, T_sub).
T_gas:   HfO2 + 4 HF -> HfF4(g) + 2 H2O has zero driving free energy.
T_solid: HfO2 + 4 HF -> HfF4(s) + 2 H2O has zero driving free energy.
T_sub:   HfF4(s) -> HfF4(g) has zero driving free energy.
Energies are kJ/mol, temperatures K, pressures Torr; standard pressure 1 bar.
All material parameters are rough round values, not evaluated reference data.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

R = const.R / 1000.0
KB, H, NA = const.k, const.h, const.N_A
BAR, TORR = const.bar, const.torr
T_REF = 298.15
MASS = {"H": 1.008, "O": 15.999, "F": 18.998, "Hf": 178.49}
NAMES = ["HfO2", "HF", "H2O", "HfF4s", "HfF4g"]
GASES = ["HF", "H2O", "HfF4g"]
H_REF = {"HfO2": 0.0, "HF": 0.0, "H2O": 0.0,
         "HfF4s": -200.0, "HfF4g": 60.0}
# Pairs are (wavenumber in 1/cm, number of modes per formula unit).
MODES = {"HfO2": [(150, 3), (400, 6)],
         "HF": [(4000, 1)],
         "H2O": [(1600, 1), (3700, 1), (3800, 1)],
         "HfF4s": [(150, 6), (250, 5), (500, 4)],
         "HfF4g": [(670, 1), (150, 2), (650, 3), (180, 3)]}
REACTIONS = {
    "gas": {"HfO2": -1, "HF": -4, "H2O": 2, "HfF4g": 1},
    "solid": {"HfO2": -1, "HF": -4, "H2O": 2, "HfF4s": 1},
    "sub": {"HfF4s": -1, "HfF4g": 1}}

BOND = {"HF": 0.92, "H2O": 0.96, "HfF4g": 1.90}
ANGLE = 105.0
half = np.radians(ANGLE / 2)
tetra = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
GEOMETRY = {
    "HF": (["H", "F"], np.array([[0, 0, 0], [0, 0, BOND["HF"]]])),
    "H2O": (["O", "H", "H"], BOND["H2O"] * np.array(
        [[0, 0, 0], [np.sin(half), 0, np.cos(half)],
         [-np.sin(half), 0, np.cos(half)]])),
    "HfF4g": (["Hf"] + 4 * ["F"], np.vstack(
        [np.zeros(3), BOND["HfF4g"] * tetra / np.sqrt(3)]))}
SYMMETRY = {"HF": 1, "H2O": 2, "HfF4g": 12}


def molecule_data(name):
    atoms, xyz = GEOMETRY[name]
    m = np.array([MASS[a] for a in atoms])
    x = xyz - np.sum(m[:, None] * xyz, axis=0) / m.sum()
    tensor = np.sum(m * np.sum(x**2, axis=1)) * np.eye(3)
    tensor -= np.einsum("i,ij,ik->jk", m, x, x)
    inertia = np.linalg.eigvalsh(tensor) * const.atomic_mass * 1e-20
    return m.sum() * const.atomic_mass, inertia


MOLECULES = {name: molecule_data(name) for name in GASES}


def thermal(name, T):
    """Thermal Gibbs energy and enthalpy from the vibrational ground state."""
    g = h = 0.0
    for wave, count in MODES[name]:
        theta = H * const.c * 100 * wave / KB
        g += count * R * T * np.log(-np.expm1(-theta / T))
        h += count * R * theta / np.expm1(theta / T)
    if name in GASES:
        mass, inertia = MOLECULES[name]
        q_trans = (2*np.pi*mass*KB*T/H**2)**1.5 * KB*T/BAR
        rot = 8*np.pi**2*inertia*KB*T/H**2
        if name == "HF":
            q_rot, h_rot = rot[-1] / SYMMETRY[name], R*T
        else:
            q_rot = np.sqrt(np.pi*np.prod(rot)) / SYMMETRY[name]
            h_rot = 1.5*R*T
        g -= R*T*np.log(q_trans*q_rot)
        h += 2.5*R*T + h_rot
    return g, h


H_THERMAL_REF = {s: thermal(s, T_REF)[1] for s in NAMES}


def g_standard(name, T):
    return H_REF[name] + thermal(name, T)[0] - H_THERMAL_REF[name]


def h_standard(name, T):
    return H_REF[name] + thermal(name, T)[1] - H_THERMAL_REF[name]


def reaction_sum(rxn, function, T):
    return sum(n*function(s, T) for s, n in REACTIONS[rxn].items())


def log_q(rxn, p):
    return sum(n*np.log(p[s]*TORR/BAR)
               for s, n in REACTIONS[rxn].items() if s in GASES)


def drive_exact(rxn, T, p):
    return reaction_sum(rxn, g_standard, T) + R*T*log_q(rxn, p)


STEP = 100.0
T_NODES = np.arange(300.0, 1201.0, STEP)
TABLE = {s: np.array([round(g_standard(s, T), 2) for T in T_NODES])
         for s in NAMES}
R_TABLE = {r: sum(n*TABLE[s] for s, n in nu.items())
           for r, nu in REACTIONS.items()}


def drive_table(rxn, T, p):
    return np.interp(T, T_NODES, R_TABLE[rxn]) + R*T*log_q(rxn, p)


def bisect(function, low, high, tolerance=0.01):
    f_low = function(low)
    if f_low * function(high) > 0:
        return None, []
    trace = []
    while high - low > tolerance:
        middle = (low + high) / 2
        f_mid = function(middle)
        trace.append((low, high, middle, f_mid))
        if f_mid * f_low > 0:
            low = middle
        else:
            high = middle
    return (low + high) / 2, trace


def table_root(rxn, p):
    return bisect(lambda T: drive_table(rxn, T, p),
                  T_NODES[0], T_NODES[-1])


def exact_root(rxn, p, energy_shift=0.0, log_shift=0.0):
    return brentq(lambda T: drive_exact(rxn, T, p) + energy_shift
                  + R*T*log_shift, 200.0, 2000.0, xtol=1e-9)


# Thermal functions obey the Gibbs-Helmholtz relation.
for name in NAMES:
    for T in [298.15, 500.0, 900.0]:
        dg = (g_standard(name, T+0.05) - g_standard(name, T-0.05)) / 0.1
        assert abs(g_standard(name, T) - T*dg - h_standard(name, T)) < 1e-4

# Reaction enthalpies have fixed signs, and tabulated G/T is monotone.
for rxn, sign in [("gas", 1), ("solid", -1), ("sub", 1)]:
    for T in np.linspace(300, 1200, 91):
        assert sign*reaction_sum(rxn, h_standard, T) > 0
    assert np.all(sign*np.diff(R_TABLE[rxn]/T_NODES) < 0)

P = {"HF": 1.0, "H2O": 1e-3, "HfF4g": 1e-6}

# The pressure term follows from the free energy of a closed gas mixture.
T_BOX, VOLUME = 600.0, 1.0
amounts = {s: P[s]*TORR*VOLUME/(const.R*T_BOX) for s in GASES}
amounts["HfO2"] = 0.01


def box_energy(extent):
    total = 0.0
    for s, n0 in amounts.items():
        n = n0 + REACTIONS["gas"][s]*extent
        total += n*g_standard(s, T_BOX)
        if s in GASES:
            total += n*R*T_BOX*(np.log(n*const.R*T_BOX/(VOLUME*BAR))-1)
    return total


dx = 0.01*amounts["HfF4g"]
slope = (box_energy(dx)-box_energy(-dx))/(2*dx)
assert abs(slope - drive_exact("gas", T_BOX, P)) < 1e-3

# Bisection on the table is compared with the continuous model.
roots, direct, bounds, traces = {}, {}, {}, {}
for rxn in REACTIONS:
    roots[rxn], traces[rxn] = table_root(rxn, P)
    direct[rxn] = exact_root(rxn, P)
    left = STEP*np.floor(roots[rxn]/STEP)
    curvature = 0.0
    for T in np.linspace(left, left+STEP, 101):
        cp = (reaction_sum(rxn, h_standard, T+0.1)
              - reaction_sum(rxn, h_standard, T-0.1))/0.2
        curvature = max(curvature, abs(cp/T))
    bounds[rxn] = (STEP**2*curvature/8
                   + 0.005*sum(abs(n) for n in REACTIONS[rxn].values()))
    # The extra 0.005 kJ/mol covers the finite bisection bracket.
    assert abs(drive_exact(rxn, roots[rxn], P)) < bounds[rxn]+0.005
assert roots["gas"] < roots["sub"] < roots["solid"]
onset = max(roots["gas"], roots["sub"])

# Regimes from roots are compared with a direct lowest-energy search.
T_SCAN = np.arange(300.0, 1201.0, 2.0)
scan = {r: np.array([reaction_sum(r, g_standard, T) for T in T_SCAN])
        for r in ["gas", "solid"]}
rng = np.random.default_rng(4)
order_count = [0, 0]
for _ in range(300):
    trial = {"HF": 10**rng.uniform(-2, 1),
             "H2O": 10**rng.uniform(-5, 0),
             "HfF4g": 10**rng.uniform(-9, -3)}
    tr = {r: table_root(r, trial)[0] for r in REACTIONS}
    if any(value is None for value in tr.values()):
        continue
    predicted = np.zeros(len(T_SCAN), dtype=int)
    predicted[T_SCAN < min(tr["solid"], tr["sub"])] = 1
    predicted[T_SCAN > max(tr["gas"], tr["sub"])] = 2
    energies = np.vstack([np.zeros(len(T_SCAN))] + [
        scan[r] + R*T_SCAN*log_q(r, trial) for r in ["solid", "gas"]])
    # Near a boundary the rounded table can differ by a few kelvin.
    clear = np.all([abs(T_SCAN-t) > 3 for t in tr.values()], axis=0)
    assert np.array_equal(predicted[clear], energies.argmin(axis=0)[clear])
    order_count[int(tr["gas"] > tr["sub"])] += 1
assert min(order_count) > 10

# Water pressure at which the three boundaries meet.
g_solid_sub = np.interp(roots["sub"], T_NODES, R_TABLE["solid"])
water_star = (BAR/TORR)*(P["HF"]*TORR/BAR)**2*np.exp(
    -g_solid_sub/(2*R*roots["sub"]))
water_numeric = 10**brentq(
    lambda z: table_root("gas", {**P, "H2O": 10**z})[0]-roots["sub"],
    -4, -1.7, xtol=1e-5)
assert abs(water_star/water_numeric-1) < 2e-3
WET = {**P, "H2O": 0.02}
wet = {r: table_root(r, WET)[0] for r in REACTIONS}
assert wet["solid"] < wet["sub"] < wet["gas"]

# Sensitivities from enthalpy are compared with recomputed roots.
decade = {}
for rxn in REACTIONS:
    T = direct[rxn]
    enthalpy = reaction_sum(rxn, h_standard, T)
    derivative = R*T*T/enthalpy
    numeric = (exact_root(rxn, P, log_shift=0.001)
               - exact_root(rxn, P, log_shift=-0.001))/0.002
    assert abs(numeric/derivative-1) < 1e-4
    numeric = (exact_root(rxn, P, 0.01)-exact_root(rxn, P, -0.01))/0.02
    assert abs(numeric/(T/enthalpy)-1) < 1e-4
    decade[rxn] = derivative*np.log(10)

# Sublimation flux is checked by integrating the Maxwell distribution.
RHO_OXIDE, RHO_FLUORIDE = 10.0, 7.0
oxide_volume = (MASS["Hf"]+2*MASS["O"])*1e-6/RHO_OXIDE


def saturation(T):
    return BAR/TORR*np.exp(-reaction_sum("sub", g_standard, T)/(R*T))


def flux(pressure, T):
    return pressure*TORR/np.sqrt(2*np.pi*MOLECULES["HfF4g"][0]*KB*T)


def oxide_rate(pressure, T):
    return flux(pressure, T)*oxide_volume/NA*60e9


speed = np.sqrt(KB*onset/MOLECULES["HfF4g"][0])
integral = quad(lambda u: u*np.exp(-u*u/2)/np.sqrt(2*np.pi), 0, 20)[0]
assert abs(P["HfF4g"]*TORR/(KB*onset)*speed*integral
           / flux(P["HfF4g"], onset)-1) < 1e-8

# Effects outside the model, sized for this example.
H_ERROR, SURFACE, THICKNESS = 10.0, 0.5, 1.0
error_range = {r: (exact_root(r, P, -H_ERROR), exact_root(r, P, H_ERROR))
               for r in ["gas", "sub"]}
molar_fluoride = (MASS["Hf"]+4*MASS["F"])*1e-6/RHO_FLUORIDE
surface_energy = SURFACE*molar_fluoride/(THICKNESS*1e-9)/1000
surface_root = exact_root("sub", P, -surface_energy)
assert error_range["gas"][1] < min(error_range["sub"][0], surface_root)

J = np.arange(100)
theta_rot = H**2/(8*np.pi**2*MOLECULES["HF"][1][-1]*KB)


def rotor_sum(T):
    weight = (2*J+1)*np.exp(-theta_rot*J*(J+1)/T)
    return weight.sum(), R*theta_rot*np.sum(J*(J+1)*weight)/weight.sum()


T = direct["gas"]
rotor_shift = (-R*T*np.log(rotor_sum(T)[0]*theta_rot/T)
               - (rotor_sum(T_REF)[1]-R*T_REF))
rotor_effect = -4*rotor_shift
assert abs(rotor_effect) < 0.05
DIMER_H, DIMER_S = -20.0, -90.0
dimer_ratio = (P["HF"]*TORR/BAR)*np.exp(-DIMER_H/(R*T)+DIMER_S/const.R)
assert dimer_ratio < 1e-3

print("Rough inputs; reaction enthalpies at 298.15 K, kJ/mol:")
print(" ", ", ".join(f"{r} {reaction_sum(r, h_standard, T_REF):.0f}"
                     for r in REACTIONS))
print("Bond lengths, angstrom:", BOND, f"; water angle {ANGLE:.0f} deg")
print("Modes as (wavenumber in 1/cm, count):")
for name in NAMES:
    print(f"  {name}: {MODES[name]}")
print("Pressures, Torr:", P)
print("ln Q:", ", ".join(f"{r} {log_q(r, P):.3f}" for r in REACTIONS))
print("Standard free energies, kJ/mol; last three are reactions")
print("T(K)    HfO2      HF     H2O   HfF4s   HfF4g     gas   solid     sub")
for i, T in enumerate(T_NODES):
    values = [TABLE[s][i] for s in NAMES]+[R_TABLE[r][i] for r in REACTIONS]
    print(f"{T:4.0f}" + "".join(f"{v:8.2f}" for v in values))
print("Gas-route bisection: low, high, middle (K), drive (kJ/mol)")
for row in traces["gas"][:4]:
    print("  " + " ".join(f"{v:9.3f}" for v in row))
print(f"Halvings to 0.01 K: {len(traces['gas'])}")
print("Root from table (K), continuous model (K), energy bound (kJ/mol)")
for rxn in REACTIONS:
    print(f"  {rxn}: {roots[rxn]:.2f}, {direct[rxn]:.2f}, {bounds[rxn]:.3f}")
print(f"Continuous-etch onset: {onset:.1f} K = {onset-273.15:.1f} deg C")
print("Driving energies gas, solid, sub (kJ/mol):")
for T in [roots["gas"], 573.0]:
    print(f"  at {T:.1f} K: " + ", ".join(
        f"{drive_table(r, T, P):.2f}" for r in REACTIONS))
print(f"Water pressure where boundaries meet: {water_star:.3e} Torr")
print(f"Wet case H2O {WET['H2O']} Torr, roots (K):",
      ", ".join(f"{r} {wet[r]:.1f}" for r in REACTIONS))
print(f"Regime map trials: dry order {order_count[0]}, wet {order_count[1]}")
print("Root shift per tenfold Q (K):",
      ", ".join(f"{r} {decade[r]:.1f}" for r in REACTIONS))
print(f"Densities (g/cm3): oxide {RHO_OXIDE}, fluoride {RHO_FLUORIDE}")
print("Saturation pressure (Torr), maximum oxide-equivalent loss (nm/min):")
for T in [roots["gas"], 573.0, onset]:
    print(f"  {T:.1f} K: {saturation(T):.2e}, "
          f"{oxide_rate(saturation(T), T):.2e}")
print("HfF4 pressure (Torr), T_sub (K), maximum loss (nm/min):")
for pressure in [1e-8, 1e-4]:
    T = exact_root("sub", {**P, "HfF4g": pressure})
    print(f"  {pressure:.0e}, {T:.1f}, {oxide_rate(pressure, T):.2e}")
for rxn in error_range:
    print(f"{rxn} root for enthalpy error -/+{H_ERROR:.0f} kJ/mol (K): "
          f"{error_range[rxn][0]:.1f}, {error_range[rxn][1]:.1f}")
print(f"Surface term: {SURFACE} J/m2, {THICKNESS} nm, "
      f"{surface_energy:.1f} kJ/mol; T_sub {surface_root:.1f} K")
print(f"Quantum HF rotation, gas drive: {1000*rotor_effect:.2f} J/mol")
print(f"HF dimer inputs: {DIMER_H} kJ/mol, {DIMER_S} J/(mol K); "
      f"dimer/monomer {dimer_ratio:.1e}")
print("all assertions hold")
```

It prints:

```
Rough inputs; reaction enthalpies at 298.15 K, kJ/mol:
  gas 60, solid -200, sub 260
Bond lengths, angstrom: {'HF': 0.92, 'H2O': 0.96, 'HfF4g': 1.9} ; water angle 105 deg
Modes as (wavenumber in 1/cm, count):
  HfO2: [(150, 3), (400, 6)]
  HF: [(4000, 1)]
  H2O: [(1600, 1), (3700, 1), (3800, 1)]
  HfF4s: [(150, 6), (250, 5), (500, 4)]
  HfF4g: [(670, 1), (150, 2), (650, 3), (180, 3)]
Pressures, Torr: {'HF': 1.0, 'H2O': 0.001, 'HfF4g': 1e-06}
ln Q: gas -21.011, solid -0.575, sub -20.436
Standard free energies, kJ/mol; last three are reactions
T(K)    HfO2      HF     H2O   HfF4s   HfF4g     gas   solid     sub
 300  -17.31  -52.09  -56.61 -234.29  -38.54   73.91 -121.84  195.75
 400  -24.07  -69.92  -76.01 -247.42  -72.80   78.93  -95.69  174.62
 500  -32.50  -88.47  -96.27 -263.40 -109.45   84.39  -69.56  153.95
 600  -42.32 -107.61 -117.24 -281.73 -148.09   90.19  -43.45  133.64
 700  -53.32 -127.25 -138.81 -302.05 -188.43   96.27  -17.35  113.62
 800  -65.36 -147.30 -160.92 -324.10 -230.24  102.48    8.62   93.86
 900  -78.30 -167.72 -183.51 -347.68 -273.36  108.80   34.48   74.32
1000  -92.06 -188.46 -206.54 -372.62 -317.65  115.17   60.20   54.97
1100 -106.55 -209.51 -229.99 -398.78 -362.99  121.62   85.83   35.79
1200 -121.72 -230.84 -253.81 -426.06 -409.30  128.16  111.40   16.76
Gas-route bisection: low, high, middle (K), drive (kJ/mol)
    300.000  1200.000   750.000   -31.646
    300.000   750.000   525.000    -5.874
    300.000   525.000   412.500     7.551
    412.500   525.000   468.750     0.796
Halvings to 0.01 K: 17
Root from table (K), continuous model (K), energy bound (kJ/mol)
  gas: 475.38, 475.01, 0.101
  solid: 781.19, 781.27, 0.053
  sub: 685.63, 685.59, 0.047
Continuous-etch onset: 685.6 K = 412.5 deg C
Driving energies gas, solid, sub (kJ/mol):
  at 475.4 K: -0.00, -78.27, 78.27
  at 573.0 K: -11.48, -53.24, 41.76
Water pressure where boundaries meet: 8.485e-03 Torr
Wet case H2O 0.02 Torr, roots (K): gas 841.8, solid 653.7, sub 685.6
Regime map trials: dry order 82, wet 26
Root shift per tenfold Q (K): gas 76.5, solid -58.7, sub 35.6
Densities (g/cm3): oxide 10.0, fluoride 7.0
Saturation pressure (Torr), maximum oxide-equivalent loss (nm/min):
  475.4 K: 2.54e-15, 5.37e-09
  573.0 K: 1.57e-10, 3.03e-04
  685.6 K: 1.00e-06, 1.77e+00
HfF4 pressure (Torr), T_sub (K), maximum loss (nm/min):
  1e-08, 621.3, 1.85e-02
  1e-04, 765.2, 1.67e+02
gas root for enthalpy error -/+10 kJ/mol (K): 392.1, 560.1
sub root for enthalpy error -/+10 kJ/mol (K): 658.5, 712.7
Surface term: 0.5 J/m2, 1.0 nm, 18.2 kJ/mol; T_sub 636.4 K
Quantum HF rotation, gas drive: -1.60 J/mol
HF dimer inputs: -20.0 kJ/mol, -90.0 J/(mol K); dimer/monomer 4.2e-06
all assertions hold
```
